\section*{Competing charge states of an oxygen vacancy and the dilute-limit overcount}

\section{What symmetry fixes}

An oxygen site in an oxide can be in one of several states $s$. It exchanges energy, oxygen atoms and electrons with large reservoirs, which assign to each state an energy cost $\Omega_s$. Suppose that the relative probability of two states depends on their own costs alone. Then
\begin{equation}
p_s=\frac{f(\Omega_s)}{\sum_t f(\Omega_t)} ,
\end{equation}
with one continuous positive function $f$ for all states, because relabelling the states cannot change the physics. The zero of energy is arbitrary, so adding $c$ to every cost must leave each ratio $f(\Omega_s)/f(\Omega_t)$ unchanged. Hence $f(\Omega+c)/f(\Omega)$ cannot depend on $\Omega$, and the continuous functions with this property are exponentials, $f\propto e^{-\beta\Omega}$. The exponent must be dimensionless, so $\beta$ is an inverse energy; for thermal reservoirs that energy is proportional to $kT$.

Take the site filled by oxygen as reference. Let a vacancy of charge $q=0,1,2$ cost $E_q$ more than the filled site and have $g_q$ states of equal cost. Dividing numerator and denominator by the weight of the filled site gives the form of the answer:
\begin{equation}
x_q=\frac{w_q}{1+W},\qquad w_q=g_q e^{-\beta E_q},\qquad W=w_0+w_1+w_2 .
\label{eq:form}
\end{equation}
The 1 in the denominator is the filled site. Symmetry leaves open the value of $\beta$, the energies $E_q$, and the reason why the familiar dilute law $x_q\approx w_q$ lacks the denominator. Two derivations settle these points.

\section{States and energies}

The algebra uses atomic units, so the elementary charge is 1, and $kT$ is kept as an energy. The oxygen chemical potential $\mu$ is measured from half the energy of an O$_2$ molecule. The Fermi level $E_F$ is measured from the valence-band top. Sites are equivalent and do not interact, and vibrational entropy is left out at first.

The filled site has energy $U=0$, oxygen number $n=1$ and charge $q=0$. Removing a neutral oxygen atom leaves two electrons in the vacancy. This neutral vacancy has $n=0$ and $U_0=E^{\rm r}$, its formation energy at $\mu=0$. Giving one electron to the reservoir produces charge $+1$, giving both produces $+2$. The two paired electrons of the neutral vacancy form one state, the single electron of $V^+$ has two spin states, and the empty vacancy has one state, so $g_q=1,2,1$.

The level $\varepsilon_1$, usually written $\varepsilon(+/0)$, is the Fermi level at which charges $+1$ and $0$ cost the same. The level $\varepsilon_2=\varepsilon(2+/+)$ does the same for $+2$ and $+1$. An electron given up enters the reservoir at energy $E_F$, so these definitions require
\begin{equation}
U_1=E^{\rm r}-\varepsilon_1,\qquad U_2=E^{\rm r}-\varepsilon_1-\varepsilon_2 .
\end{equation}

\section{First derivation: one site and its reservoirs}

When the site is in a given state, the reservoirs have lost energy $U$ and $n$ oxygen atoms, and have gained $q$ electrons. For a large reservoir $dS=(dE-\mu\,dN_{\rm O}-E_F\,dN_{\rm e})/T$. With $dE=-U$, $dN_{\rm O}=-n$ and $dN_{\rm e}=+q$, the reservoir entropy is
\begin{equation}
S=S_0-\frac{U-\mu n+qE_F}{T}.
\end{equation}
The number of reservoir states is $e^{S/k}$, and all joint states are equally probable. The site state therefore has weight $e^{-\Omega/kT}$ with $\Omega=U-\mu n+qE_F$. This identifies $\beta=1/kT$.

The filled site has $\Omega=-\mu$. Subtracting this from the vacancy costs gives
\begin{align}
E_0&=E^{\rm r}+\mu,\label{eq:e0}\\
E_1&=E_0+E_F-\varepsilon_1,\\
E_2&=E_1+E_F-\varepsilon_2 .\label{eq:e2}
\end{align}
A more negative $\mu$ means a reservoir that takes up oxygen more readily, through stronger binding or a lower oxygen pressure, and it lowers all three energies equally. A higher $E_F$ makes it dearer to give electrons away.

The grand partition function of the site is the sum of its weights,
\begin{equation}
\zeta=e^{\mu/kT}\left(1+\sum_q g_qe^{-E_q/kT}\right)=e^{\mu/kT}(1+W).
\label{eq:zeta}
\end{equation}
The probability of charge $q$ is its part of the sum divided by the whole, which is Eq.~(\ref{eq:form}). The vacancy fraction is
\begin{equation}
X=\sum_q x_q=\frac{W}{1+W}<1 .
\label{eq:X}
\end{equation}

Derivatives of $\ln\zeta$ give the mean contents of the site. Every $E_q$ contains $+\mu$, so $\partial W/\partial\mu=-W/kT$ and
\begin{equation}
\langle n\rangle=kT\frac{\partial\ln\zeta}{\partial\mu}
=1-\frac{W}{1+W}=1-X .
\end{equation}
Likewise $\partial E_q/\partial E_F=q$, so
\begin{equation}
\langle q\rangle=-kT\frac{\partial\ln\zeta}{\partial E_F}
=\frac{\sum_q q\,w_q}{1+W}=x_1+2x_2 .
\end{equation}
For $N$ independent sites the partition function is $\zeta^N$, and each site keeps these averages.

The denominator cancels in ratios: $x_q/x_{q'}=w_q/w_{q'}$. At fixed $E_F$ the dilute law thus gives the right shares of the charge states even where its total is wrong. The populations of $V^+$ and $V^0$ are equal when $2e^{-(E_F-\varepsilon_1)/kT}=1$, and those of $V^{2+}$ and $V^+$ when $e^{-(E_F-\varepsilon_2)/kT}=2$. Hence
\begin{equation}
E_F=\varepsilon_1+kT\ln2\quad\text{and}\quad E_F=\varepsilon_2-kT\ln2 .
\end{equation}
In both cases spin enlarges the range in which $V^+$ is favoured.

\section{Second derivation: counting arrangements}

Now consider a crystal with a large number $N$ of oxygen sites, $N_q=Nx_q$ of them vacant with charge $q$, and $N(1-X)$ filled. The number of distinct arrangements, including spin, is
\begin{equation}
M=\frac{N!}{[N(1-X)]!\,\prod_q N_q!}\prod_q g_q^{N_q}.
\end{equation}
Stirling's formula, $\ln n!\approx n\ln n-n$, applies to each large factorial. The linear terms cancel because the occupation numbers sum to $N$; so do the terms in $\ln N$. What remains is
\begin{equation}
\frac{\ln M}{N}=-(1-X)\ln(1-X)-\sum_q x_q\ln\frac{x_q}{g_q}.
\label{eq:entropy}
\end{equation}
At fixed $T$, $\mu$ and $E_F$, equilibrium minimizes the grand potential. Per site, and relative to the perfect crystal, it is
\begin{equation}
\phi=\sum_q x_qE_q+kT\left[(1-X)\ln(1-X)+\sum_q x_q\ln\frac{x_q}{g_q}\right].
\end{equation}
Since $\partial X/\partial x_q=1$, the first logarithmic term contributes $-\ln(1-X)-1$ to the derivative and the second contributes $\ln(x_q/g_q)+1$. The constants cancel:
\begin{equation}
\frac{\partial\phi}{\partial x_q}=E_q+kT\ln\frac{x_q}{g_q(1-X)}=0
\quad\Rightarrow\quad x_q=(1-X)w_q .
\label{eq:massaction}
\end{equation}
Summing over $q$ gives $X=(1-X)W$, so $1-X=1/(1+W)$. Inserting this back reproduces Eq.~(\ref{eq:form}). The second derivatives are $kT[\delta_{qq'}/x_q+1/(1-X)]$. For any displacement $u_q$ they give $kT[\sum_q u_q^2/x_q+(\sum_q u_q)^2/(1-X)]>0$, so the stationary point is a minimum.

Equation~(\ref{eq:massaction}) also shows where the dilute law comes from. For small $X$,
\begin{equation}
-(1-X)\ln(1-X)=X-\tfrac12X^2-\dots
\end{equation}
Keeping only the linear term changes the entropy per site to $-k\sum_q x_q[\ln(x_q/g_q)-1]$. The condition for a minimum becomes $E_q+kT\ln(x_q/g_q)=0$, or $x_q=w_q$. The energies are unchanged. What has been lost is the factor $1-X$, the chance that a site still has an oxygen to remove.

\section{What the two derivations assume}

The first derivation treats a single site and needs large reservoirs, not a large crystal. It gives mean occupations for any $N$. The second needs $N$ large enough for Stirling's formula, and it finds the most probable composition, which coincides with the mean in that limit. In return it displays the entropy, and with it the approximation behind the dilute law.

Both assume independent, equivalent sites, fixed reservoirs and full equilibrium. An interaction between vacancies would spoil the product $\zeta^N$ in the first derivation and the linear energy $\sum_q x_qE_q$ in the second. Neither derivation imposes charge neutrality or asks whether the host crystal survives. Their common guarantee is one of counting: no site contains more than one vacancy.

As a test of the formula, all $5^4=625$ configurations of four sites, with the two spin states listed separately, were summed at $\mu=-4.00$, $-4.88$ and $-5.10$ eV, each with $E_F=2.5$, $2.7$ and $2.9$ eV, and with the other parameters of the example below. The fractions agree with Eq.~(\ref{eq:form}) to better than one part in a million.

\section{More vacancies than sites}

The dilute total is $W$. Compared with the true total it is too large by the factor
\begin{equation}
\frac{W}{X}=1+W=\frac1{1-X},
\label{eq:ratio}
\end{equation}
so its error relative to the true value is $W$ itself. It predicts more than one vacancy per site when $W>1$, which by Eq.~(\ref{eq:X}) is the same condition as $X>1/2$. Because $W$ varies with $\mu$ as $e^{-\mu/kT}$, the threshold at fixed $T$ and $E_F$ is
\begin{equation}
\mu^*=kT\ln W(\mu=0).
\end{equation}

A negative $E_q$ is sufficient for the overcount, since $g_q\ge1$ then makes $w_q>1$. It is not necessary. Three positive energies comparable with $kT$ can give three weights below 1 whose sum exceeds 1. Inspecting the charge states one at a time would miss this.

The dilute law can be read as the correct result for a wrong site. Place $m$ vacancies of one kind on $N$ sites without forbidding multiple occupation: let each choose freely among the $N$ sites and divide by $m!$, which gives $N^m/m!$. This Boltzmann count weights a site holding $n$ vacancies by $1/n!$. It is therefore smaller than the number $\binom{N+m-1}{m}$ of distinct placements, which would lead to the mean $w/(1-w)$ for $w<1$. The dilute law corresponds to the Boltzmann count. Then
\begin{equation}
\sum_{m=0}^{\infty}\frac{N^m}{m!}w^m=e^{Nw}=(e^w)^N .
\end{equation}
Each site thus contributes $e^w=\sum_n w^n/n!$, as if it could hold any number $n$ of vacancies. With three kinds the factor is $e^W$, and the mean number per site is $\sum_q w_q\,\partial W/\partial w_q=W$, which has no upper bound.

Saturating each charge state separately, $y_q=w_q/(1+w_q)$, does not repair the count. It corresponds to the site factor $\prod_q(1+w_q)$, whose expansion contains terms such as $w_0w_1$: a neutral and a charged vacancy on one site. Since $w_q\le W$, each $y_q$ is at least as large as the true $x_q$, and the sum of the three can approach 3. The charge states compete for the same site and must share one denominator.

Two limits show the difference. If $W\ll1$, then $X=W-W^2+\dots$ and all three rules agree to leading order. If instead $kT$ greatly exceeds every $|E_q|$, with the energies held fixed, then $W\to1+2+1=4$. The true fraction tends to $4/5$, whereas the dilute total tends to 4 vacancies per site.

\section{A strongly reduced oxide at 900 K}

Consider a model switching layer with $E^{\rm r}=5.00$ eV, $\varepsilon_1=2.74$ eV, $\varepsilon_2=2.70$ eV, a gap of 3.10 eV and $6.0\times10^{22}$ oxygen sites per cm$^3$. Let $E_F=2.70$ eV and $\mu=-4.88$ eV. At 900 K, $kT=0.07756$ eV. Equations~(\ref{eq:e0})--(\ref{eq:e2}) give
\begin{align}
E_0&=5.00-4.88=0.12\ \text{eV},\\
E_1&=0.12+2.70-2.74=0.08\ \text{eV},\\
E_2&=0.08+2.70-2.70=0.08\ \text{eV}.
\end{align}
The weights are
\begin{align}
w_0&=e^{-0.12/0.07756}=0.213,\\
w_1&=2e^{-0.08/0.07756}=0.713,\\
w_2&=e^{-0.08/0.07756}=0.356 .
\end{align}
Every energy is positive and every weight is below 1, yet $W=1.28$. The dilute law predicts $7.7\times10^{22}$ vacancies per cm$^3$, more than the number of sites. The true fractions are $0.093$, $0.312$ and $0.156$ for charges 0, 1 and 2. They sum to $X=1.28/2.28=0.56$, or $3.4\times10^{22}$ cm$^{-3}$. In the fictitious dilute site, the probability of two or more vacancies is $1-e^{-W}(1+W)=0.37$.

With $T$ and $E_F$ held fixed, a change of $\mu$ gives:
\begin{center}
\begin{tabular}{cccc}
$\mu$ (eV) & $W$ & $X$ & $\sum_q y_q$\\
$-4.00$ & $1.5\times10^{-5}$ & $1.5\times10^{-5}$ & $1.5\times10^{-5}$\\
$-4.60$ & 0.0347 & 0.0335 & 0.0342\\
$-4.88$ & 1.28 & 0.56 & 0.85\\
$-5.10$ & 21.9 & 0.96 & 2.57
\end{tabular}
\end{center}
The threshold is $\mu^*=-4.86$ eV. At $-4.60$ eV the dilute error is about 3.5\% of the true value. Only 0.5 eV further down, the dilute law predicts 22 vacancies per site, and even the separately saturated laws exceed 1.

\section{When the Fermi level is not free}

The fixed-$E_F$ example has a mean charge of $0.312+2(0.156)=0.62$ per site. Suppose that this charge filled a layer of thickness $d=1$ nm between metal plates at equal potential, with relative permittivity $\kappa=50$. For uniform charge density $\rho$, Poisson's equation $\varphi''=-4\pi\rho/\kappa$ with $\varphi(0)=\varphi(d)=0$ gives
\begin{equation}
\varphi(z)=\frac{2\pi\rho}{\kappa}z(d-z).
\end{equation}
The field at a plate has magnitude $F=2\pi\rho d/\kappa$ and the central potential is $\pi\rho d^2/(2\kappa)=Fd/4$. The numbers are $F=68$ MV/cm and $6.8\ \text{V}/4=1.7$ V. Such a field is far above the roughly 10 MV/cm that silicon dioxide withstands, and oxides of high permittivity generally break down at lower fields still. In addition, the band bending is many times $kT$. Without compensating negative charge, $E_F$ therefore cannot stay 2.70 eV above the valence-band top throughout the layer. The amount needed is $3.7\times10^{22}$ elementary charges per cm$^3$, more than one per cation in a dioxide, which ordinary acceptor doping cannot supply. The fixed-$E_F$ example illustrates the counting; it does not describe a layer that could be made by doping.

If conduction electrons are the compensating charge, then in bulk material, far from any electrode, neutrality fixes $E_F$ through
\begin{equation}
N_s(x_1+2x_2)=N_c\frac{2}{\sqrt\pi}\int_0^\infty
\frac{\sqrt\eta\,d\eta}{1+e^{\eta-\eta_F}},
\end{equation}
where $N_s$ is the site density, $\eta_F=(E_F-E_g)/kT$ and $E_g$ is the gap. The right side is the electron density of a parabolic band of mass $m$, with $N_c=2(mkT/2\pi)^{3/2}$. Holes are neglected, since $E_F$ lies near the conduction band. For $m=3$ electron masses, $N_c=6.8\times10^{20}$ cm$^{-3}$.

At $\mu=-4.88$ eV the solution is $E_F=3.06$ eV and $X=0.18$. The higher Fermi level suppresses the charged vacancies. The dilute law, made neutral in its own way, gives 0.22. It is still too high by about a fifth, but no longer exceeds the number of sites. These are bulk values. The screening length at this neutral point is about 0.6 nm, so a 1 nm layer between metal plates is not locally neutral. Solving Poisson's equation with the local charge $N_s(x_1+2x_2)$ minus the local electron density, and with $E_F=2.70$ eV at both plates, gives a mean $X$ of about 0.27, a central $E_F$ of 2.90 eV and a field of about 14 MV/cm at the plates. The neutral values are recovered only in the interior of layers several nanometres thick.

Neutrality does not remove the overcount in general. The weight $w_0=e^{-E_0/kT}$ does not contain $E_F$, and $W\ge w_0$. If $E_0<0$, then $W>1$ at every Fermi level. At $\mu=-5.10$ eV, where $E_0=-0.10$ eV, the neutral solutions are $X=0.79$ for the true law and 3.65 vacancies per site for the dilute law. The true solution has $E_F=3.12$ eV, just above the band edge, where Boltzmann statistics would overestimate the electron density by about 40\%. The neutral vacancy fraction would hardly change, because most vacancies are then uncharged.

\section{Interactions, temperature and the real layer}

Charged neighbours repel. With static screening, two $V^+$ at a distance $a=0.28$ nm have energy $v=1/(\kappa a)=0.10$ eV, larger than $kT$. The effect can be sized in a chain of sites with energy $vq_aq_b$ between neighbours. Let $a,b$ label the filled site and the three vacancies, with weight 1 for the filled site. The matrix
\begin{equation}
T_{ab}=\sqrt{w_aw_b}\,e^{-vq_aq_b/kT}
\end{equation}
generates the partition function of a closed chain as the trace of $T^N$. For large $N$ the largest eigenvalue dominates, and the filled fraction is the squared filled-site component of its normalized eigenvector. At the original $\mu$ and $E_F$ this lowers $X$ from 0.56 to 0.42. This is the effect of the screened repulsion alone. The chain leaves out the compensating negative charge, whose attraction offsets the average repulsion. Replacing $q_aq_b$ by $(q_a-\bar q)(q_b-\bar q)$, with a background $\bar q$ equal to the mean charge, gives $X=0.61$ at the original $E_F$, which reverses the change. Holding the mean charge at 0.62 and letting $E_F$ adjust gives $X=0.52$. A crystal also has more neighbours than a chain, and a bulk permittivity is a rough guide at this distance.

Vibrational entropy can act the other way. An extra entropy of $k$ per vacancy multiplies each weight by $e$, giving $W=3.49$ and $X=0.78$ at fixed $E_F$. Cooling to 358 K, with $\mu$, $E_F$ and hence all $E_q$ held at their original values and without the extra entropy, gives $W=0.24$ and $X=0.20$. Whether this new equilibrium is reached depends on motion. For a hop barrier of 1.0 eV and an attempt rate of $10^{13}$ s$^{-1}$, one hop takes about 40 ns at 900 K and 12 s at 358 K. A random walk over 1 nm needs about $(1/0.28)^2\approx13$ hops: roughly half a microsecond hot, and a few minutes at 358 K. This barrier would be too low for a memory that relied on immobile vacancies for years.

The parameters are round values in the rough regime of a titanium-oxide layer touching an oxygen-scavenging titanium electrode; the vacancy levels, band mass and barrier are the least certain. A freely chosen Fermi level is a serious assumption there: bulk neutrality with conduction electrons as the only compensating charge moves $X$ from 0.56 to 0.18 at the same $\mu$, and in a layer about 1 nm thick the electrodes also influence the result. Even the smaller value would turn TiO$_2$ into about TiO$_{1.6}$, and 0.56 would mean about TiO$_{0.9}$. Titanium forms suboxides with other crystal structures. Tabulated formation enthalpies make TiO$_2$ unstable towards Ti$_2$O$_3$ below about $\mu=-3.8$ eV, a limit that the entropies of the solids at 900 K shift by only a few tenths of an eV. At $-4.88$ eV the host assumed here is therefore not the stable phase and could persist only if the transformation were slow. A large $X$ should then be read as a sign that the phases must be compared, not as a vacancy density available to a device. The numerical output below lists the main parameters and results of the model.

\section*{Computed results}
\begin{verbatim}
Temperature 900 K, kT = 0.07756 eV
Neutral vacancy energy at dmu=0: 5.00 eV
Levels (+/0) 2.74 eV, (2+/+) 2.70 eV
Gap 3.10 eV, Fermi level 2.70 eV
Main dmu -4.88 eV, site density 6.0e+22 cm^-3
V0 : E = 0.120 eV, w = 0.2128, true x = 0.0933
V+ : E = 0.080 eV, w = 0.7129, true x = 0.3124
V2+: E = 0.080 eV, w = 0.3565, true x = 0.1562
Dilute total W = 1.2822 per site
True total x_V = 0.5618 per site
Ratio dilute/true = 2.2822
Dilute density = 7.693e+22 cm^-3
True density = 3.371e+22 cm^-3
Threshold dmu* (W=1) = -4.8607 eV
Fermi level for x(V+)=x(V0): 2.7938 eV
Fermi level for x(V2+)=x(V+): 2.6462 eV
Fictitious site, share with 2 or more: 0.3669
Scan at fixed Fermi level, all per site:
 dmu -4.00 eV: W 1.5142e-05, x_V 1.5142e-05, separately saturated 1.5142e-05
 dmu -4.60 eV: W 3.4676e-02, x_V 3.3514e-02, separately saturated 3.4187e-02
 dmu -4.88 eV: W 1.2822e+00, x_V 5.6183e-01, separately saturated 8.5448e-01
 dmu -5.10 eV: W 2.1873e+01, x_V 9.5628e-01, separately saturated 2.5668e+00
Mean charge per site = 0.6248 e
Layer 1.0 nm, relative permittivity 50
Field at plates = 67.8 MV/cm
Band bending at centre = 1.70 eV
Band mass 3.0 m_e, band density 6.775e+20 cm^-3
Neutral oxide, dmu -4.88 eV, E0 0.12 eV:
 true law: E_F 3.0603 eV, x_V 0.1801 per site
 dilute law: E_F 3.0686 eV, W 0.2190 per site
 electrons (true law) 3.402e+20 cm^-3
Neutral oxide, dmu -5.10 eV, E0 -0.10 eV:
 true law: E_F 3.1242 eV, x_V 0.7864 per site
 dilute law: E_F 3.1952 eV, W 3.6511 per site
 electrons (true law) 6.593e+20 cm^-3
Neighbour spacing 0.28 nm
Repulsion of two V+ = 0.1029 eV
x_V in repelling chain = 0.4155 per site
With 1 k vibrational entropy: W 3.4855, x_V 0.7771 per site
At 358 K: W 0.2448, x_V 0.1967 per site
Hop barrier 1.0 eV, attempt rate 1e+13 1/s
Hop time: 3.98e-08 s at 900 K, 1.20e+01 s at 358 K
\end{verbatim}
